# Quasi-static capacitance from opposite ramps with leakage and unequal rates: a numerical check

```python
"""Quasi-static MOS capacitance from gate currents on opposite ramps.

Result under test: with I_up = r_u*C + I_L and I_dn = -r_d*C + I_L,
    C = (I_up - I_dn)/(r_u + r_d)
for any leakage I_L(V). If r_u = (1+delta)*r and r_d = r but the analyst
divides by 2*r, C is too large by the fraction delta/2, whatever the leakage.
Symbols: V gate voltage, psi surface potential, r_u and r_d ramp rates (V/s),
C_ox, C_s, C_it oxide, semiconductor and trap capacitance per area (F/cm2),
D_it trap density (1/(cm2 eV)), tau trap response time (s).
The currents come from a time-domain integration with lagging traps.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

q = const.e
TEMP = 300.0
VT = const.k * TEMP / q
EPS0 = const.epsilon_0 * 1e-2            # F/cm
EPS_SI, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
DOPING, NI = 1e17, 1e10                  # 1/cm3
T_OX = 5e-7                              # cm
AREA = 1e-3                              # cm2
V_FB = -0.4                              # V
D_IT = 1e11                              # 1/(cm2 eV)
TAU = 0.01                               # s
RATE, DELTA = 0.1, 0.01                  # V/s, fractional mismatch
LEAK_I0, LEAK_V0 = 2e-12, 0.5            # A, V
V_END = 2.0                              # sweep from -V_END to +V_END
C_OX = EPS_OX / T_OX
C_IT = q * D_IT
PHI_F = VT * math.log(DOPING / NI)
MINORITY = (NI / DOPING) ** 2
C_FLAT = math.sqrt(EPS_SI * q * DOPING / VT)


def shape(u):
    """Poisson first integral divided by u^2/2, regular at u = 0."""
    if abs(u) < 1e-3:
        return 1 - u / 3 + u * u / 12
    majority = math.expm1(-u) + u
    minority = MINORITY * (math.expm1(u) - u)
    return 2 * (majority + minority) / u**2


def semi_charge(psi):
    """Minus the semiconductor charge, C/cm2."""
    return C_FLAT * psi * math.sqrt(shape(psi / VT))


def semi_cap(psi):
    u = psi / VT
    if abs(u) < 1e-3:
        numerator = 1 - u / 2 + u * u / 6
    else:
        numerator = (-math.expm1(-u) + MINORITY * math.expm1(u)) / u
    return C_FLAT * numerator / math.sqrt(shape(u))


def surface_potential(v):
    def balance(psi):
        return V_FB + psi + (semi_charge(psi) + C_IT * psi) / C_OX - v
    return brentq(balance, -0.6, 1.3, xtol=1e-15, rtol=1e-14)


def static_cap(v):
    inner = semi_cap(surface_potential(v)) + C_IT
    return C_OX * inner / (C_OX + inner)


def lag_charge_time(v):
    """First-order charge lag per unit ramp rate, F s/cm2."""
    psi_slope = 1 - static_cap(v) / C_OX
    return TAU * C_IT * psi_slope**2


def leakage(v):
    return LEAK_I0 * np.sinh(v / LEAK_V0)


def ramp_current(signed_rate, v_read):
    """Gate current (A) at v_read, traps relaxing with time tau."""
    v_start = -math.copysign(V_END, signed_rate)

    def psi_rate(t, psi):
        v = v_start + signed_rate * t
        trapped = C_OX * (v - V_FB - psi) - semi_charge(psi)
        capture = (C_IT * psi - trapped) / TAU
        return (C_OX * signed_rate - capture) / (C_OX + semi_cap(psi))

    times = (v_read - v_start) / signed_rate
    order = np.argsort(times)
    run = solve_ivp(lambda t, y: [psi_rate(t, float(y[0]))],
                    (0.0, times.max()), [surface_potential(v_start)],
                    t_eval=times[order], method="LSODA",
                    rtol=1e-11, atol=1e-13)
    assert run.success
    current = np.empty(len(v_read))
    for place, t, psi in zip(order, run.t, run.y[0]):
        displacement = C_OX * (signed_rate - psi_rate(t, float(psi)))
        current[place] = AREA * displacement + leakage(v_read[place])
    return current


# Static capacitance against a difference of gate charges
for v in (-1.5, -0.41, 0.1, 0.7, 1.5):
    h = 1e-4
    charge = [C_OX * (x - V_FB - surface_potential(x)) for x in (v - h, v + h)]
    assert abs((charge[1] - charge[0]) / (2 * h) / static_cap(v) - 1) < 1e-5

# Simulated sweeps, the up ramp one percent faster
v_mid = V_FB + PHI_F + (semi_charge(PHI_F) + C_IT * PHI_F) / C_OX
key_v = [-1.8, V_FB, v_mid, 1.8]
key_names = ["accumulation", "flat band", "midgap", "inversion"]
v_read = np.concatenate([key_v, np.arange(-1.75, 1.76, 0.05)])
r_up, r_dn = RATE * (1 + DELTA), RATE
i_up = ramp_current(r_up, v_read)
i_dn = ramp_current(-r_dn, v_read)
c_true = AREA * np.array([static_cap(v) for v in v_read])
i_leak = leakage(v_read)
step = 1e-3
lag_slope = AREA * np.array([
    (lag_charge_time(v + step) - lag_charge_time(v - step)) / (2 * step)
    for v in v_read])

c_known = (i_up - i_dn) / (r_up + r_dn)
c_nominal = (i_up - i_dn) / (2 * RATE)
c_fast = (i_up - i_dn) / (2 * r_up)
c_separate = 0.5 * (i_up / r_up - i_dn / r_dn)
c_single = i_up / r_up
leak_found = (r_dn * i_up + r_up * i_dn) / (r_up + r_dn)
leak_plain = 0.5 * (i_up + i_dn)

# Tolerance 5e-5: residual trap lag, far below the 5e-3 effect
assert np.max(np.abs(c_known / c_true - 1)) < 5e-5
assert np.max(np.abs(c_nominal / c_true - 1 - DELTA / 2)) < 5e-5
fast_error = -DELTA / (2 * (1 + DELTA))
assert np.max(np.abs(c_fast / c_true - 1 - fast_error)) < 5e-5
separate_error = -DELTA * i_leak / (2 * RATE * (1 + DELTA))
assert np.max(np.abs((c_separate - c_true - separate_error) / c_true)) < 5e-5

# First-order lag appears as false leakage
false_leak = -r_up * r_dn * lag_slope
miss = np.max(np.abs(leak_found - i_leak - false_leak))
assert miss < 0.05 * np.max(np.abs(false_leak))

# Strongly unequal rates expose the lag in C; 15 % covers the next order
r_slow = RATE / 2
i_slow = ramp_current(-r_slow, v_read)
c_unequal = (i_up - i_slow) / (r_up + r_slow)
lag_error = -(r_up - r_slow) * lag_slope
miss = np.max(np.abs(c_unequal - c_true - lag_error))
assert miss < 0.15 * np.max(np.abs(lag_error))

# Trap density extracted from the simulated currents
e = DELTA / 2
trap_rows = []
for k in (1, 2):
    cs = semi_cap(surface_potential(v_read[k]))

    def extracted(cap, oxide):
        return (1 / (AREA / cap - 1 / oxide) - cs) / q

    d_good = extracted(c_known[k], C_OX)
    d_bad = extracted(c_nominal[k], C_OX)
    d_same = extracted(c_nominal[k], C_OX * (1 + e))
    cap = c_true[k] / AREA
    ratio = cap / C_OX
    rise = e * cap / (q * (1 - ratio) * (1 - ratio - e * ratio))
    rise_same = e * cap / (q * (1 - ratio))
    assert abs((d_bad - D_IT) / rise - 1) < 0.02
    assert abs((d_same - D_IT) / rise_same - 1) < 0.02
    trap_rows.append((key_names[k], ratio, cs, d_good, d_bad, d_same))

# Surface potential by integration of the wrongly scaled capacitance
psi_wrong = quad(lambda v: 1 - (1 + e) * static_cap(v) / C_OX,
                 V_FB, v_mid, epsabs=1e-11, epsrel=1e-10)[0]
psi_shift = -e * (v_mid - V_FB - PHI_F)
assert abs(psi_wrong - PHI_F - psi_shift) < 1e-7

# Sizes of neglected effects
psi_inv = surface_potential(key_v[3])
v_oxide = key_v[3] - V_FB - psi_inv
drift_error = 0.01 * i_leak[3] / (r_up + r_dn)
depletion = math.sqrt(2 * EPS_SI * 2 * PHI_F / (q * DOPING))
lifetime = 1e-4
generation = AREA * q * NI * depletion / lifetime
barrier, mass_ox = 3.1, 0.42
field_ox = v_oxide / (T_OX * 1e-2)       # V/m
slope_b = (4 * math.sqrt(2 * mass_ox * const.m_e) * (barrier * q) ** 1.5
           / (3 * const.hbar * q))
factor_a = q**3 / (16 * math.pi**2 * const.hbar * barrier * q * mass_ox)
tunnel = (AREA * 1e-4 * factor_a * field_ox**2 * math.exp(
    -slope_b / field_ox * (1 - (1 - v_oxide / barrier) ** 1.5)))
n_surface = NI**2 / DOPING * math.exp(psi_inv / VT)
n_band = 2e-6 * (2 * math.pi * 1.08 * const.m_e * const.k * TEMP
                 / const.h**2) ** 1.5
q_dep = math.sqrt(2 * EPS_SI * q * DOPING * psi_inv)
q_inv = semi_charge(psi_inv) - q_dep
field_si = (q_dep + q_inv / 2) / EPS_SI * 100   # V/m
level = 2.338 * (const.hbar**2 * (q * field_si) ** 2
                 / (2 * 0.916 * const.m_e)) ** (1 / 3)
centroid = 2 * level / (3 * q * field_si)       # m
extra_oxide = centroid * EPS_OX / EPS_SI

print(f"temperature {TEMP:.0f} K, thermal voltage {VT*1e3:.2f} mV")
print(f"oxide {T_OX*1e7:.1f} nm, area {AREA:.0e} cm2, V_FB {V_FB:.2f} V")
print(f"doping {DOPING:.0e} cm^-3, n_i {NI:.0e} cm^-3, phi_F {PHI_F:.4f} V")
print(f"D_it {D_IT:.1e} cm^-2 eV^-1, trap time {TAU*1e3:.0f} ms")
print(f"C_ox {C_OX*1e6:.4f} uF/cm2 = {C_OX*AREA*1e12:.2f} pF")
print(f"C_it {C_IT*1e6:.5f} uF/cm2")
print(f"rates: up {r_up:.4f} V/s, down {r_dn:.4f} V/s")
print(f"leakage law: I0 {LEAK_I0*1e12:.1f} pA, V0 {LEAK_V0:.2f} V")
for k, name in enumerate(key_names):
    print(f"{name}: V {v_read[k]:.4f} V, true C {c_true[k]*1e12:.3f} pF")
    print(f"  I_up {i_up[k]*1e12:.4f}, I_dn {i_dn[k]*1e12:.4f}, "
          f"I_L {i_leak[k]*1e12:.4f} pA")
    print(f"  C known rates {c_known[k]*1e12:.3f}, "
          f"nominal rate {c_nominal[k]*1e12:.3f} pF")
    print(f"  C separately scaled {c_separate[k]*1e12:.3f}, "
          f"up ramp alone {c_single[k]*1e12:.3f} pF")
    print(f"  leakage: weighted {leak_found[k]*1e12:.4f}, "
          f"plain mean {leak_plain[k]*1e12:.4f} pA")
print(f"C error, slower rate used {np.mean(c_nominal/c_true-1)*100:+.3f} %")
print(f"C error, faster rate used {np.mean(c_fast/c_true-1)*100:+.3f} %")
print(f"largest C error, known rates "
      f"{np.max(np.abs(c_known/c_true-1))*1e6:.1f} ppm")
for name, ratio, cs, good, bad, same in trap_rows:
    print(f"{name}: C/C_ox {ratio:.4f}, C_s {cs*1e6:.4f} uF/cm2")
    print(f"  D_it known rates {good:.3e}, nominal {bad:.3e} cm^-2 eV^-1")
    print(f"  D_it nominal, C_ox scaled alike {same:.3e} cm^-2 eV^-1")
print(f"surface potential error at midgap {psi_shift*1e3:.3f} mV")
print(f"largest false leakage from lag at the bias points read {np.max(np.abs(false_leak))*1e15:.2f} fA")
print(f"1 % leakage drift, inversion: C error {drift_error*1e12:.3f} pF")
print(f"dark generation in the depletion layer, interface traps excluded {generation*1e12:.4f} pA "
      f"(lifetime {lifetime*1e6:.0f} us)")
print(f"displacement current in inversion {RATE*c_true[3]*1e12:.2f} pA")
print(f"oxide field in inversion {field_ox*1e-8:.2f} MV/cm")
print(f"fresh-oxide direct tunnelling, rough {tunnel:.0e} A")
print(f"surface electrons / band density {n_surface/n_band:.2f}")
print(f"one-subband estimate of quantum centroid {centroid*1e9:.2f} nm, "
      f"added oxide at most {extra_oxide*1e9:.2f} nm")
print("done: every assertion held")
```

Output:

```
temperature 300 K, thermal voltage 25.85 mV
oxide 5.0 nm, area 1e-03 cm2, V_FB -0.40 V
doping 1e+17 cm^-3, n_i 1e+10 cm^-3, phi_F 0.4167 V
D_it 1.0e+11 cm^-2 eV^-1, trap time 10 ms
C_ox 0.6906 uF/cm2 = 690.63 pF
C_it 0.01602 uF/cm2
rates: up 0.1010 V/s, down 0.1000 V/s
leakage law: I0 2.0 pA, V0 0.50 V
accumulation: V -1.8000 V, true C 662.833 pF
  I_up 30.3753, I_dn -102.8543, I_L -36.5709 pA
  C known rates 662.833, nominal rate 666.148 pF
  C separately scaled 664.644, up ramp alone 300.745 pF
  leakage: weighted -36.5709, plain mean -36.2395 pA
flat band: V -0.4000 V, true C 374.318 pF
  I_up 36.0278, I_dn -39.2102, I_L -1.7762 pA
  C known rates 374.318, nominal rate 376.190 pF
  C separately scaled 374.406, up ramp alone 356.711 pF
  leakage: weighted -1.7783, plain mean -1.5912 pA
midgap: V 0.1913 V, true C 131.049 pF
  I_up 14.0195, I_dn -12.3213, I_L 0.7839 pA
  C known rates 131.049, nominal rate 131.704 pF
  C separately scaled 131.010, up ramp alone 138.806 pF
  leakage: weighted 0.7835, plain mean 0.8491 pA
inversion: V 1.8000 V, true C 660.092 pF
  I_up 103.2402, I_dn -29.4383, I_L 36.5709 pA
  C known rates 660.092, nominal rate 663.392 pF
  C separately scaled 658.282, up ramp alone 1022.180 pF
  leakage: weighted 36.5709, plain mean 36.9010 pA
C error, slower rate used +0.500 %
C error, faster rate used -0.495 %
largest C error, known rates 3.3 ppm
flat band: C/C_ox 0.5420, C_s 0.8013 uF/cm2
  D_it known rates 9.999e+10, nominal 1.560e+11 cm^-2 eV^-1
  D_it nominal, C_ox scaled alike 1.255e+11 cm^-2 eV^-1
midgap: C/C_ox 0.1898, C_s 0.1457 uF/cm2
  D_it known rates 1.000e+11, nominal 1.062e+11 cm^-2 eV^-1
  D_it nominal, C_ox scaled alike 1.050e+11 cm^-2 eV^-1
surface potential error at midgap -0.873 mV
largest false leakage from lag at the bias points read 7.21 fA
1 % leakage drift, inversion: C error 1.819 pF
dark generation in the depletion layer, interface traps excluded 0.1663 pA (lifetime 100 us)
displacement current in inversion 66.01 pA
oxide field in inversion 2.39 MV/cm
fresh-oxide direct tunnelling, rough 1e-19 A
surface electrons / band density 2.58
one-subband estimate of quantum centroid 1.49 nm, added oxide at most 0.50 nm
done: every assertion held
```
